# Mesh-motion settings in oxidation solvers: expansion, oxidant balance and geometric conservation: test program

```python
"""Moving-mesh oxidation of silicon in one dimension.

Result under test: atom balance plus oxide expansion fixes the silicon fraction
ds/dX = N_ox/N_si; a telescoping flux update closes the oxidant ledger; swept
face velocities (geometric conservation) also keep uniform states uniform.
s: silicon interface, X: oxide thickness, C: dissolved oxidant concentration,
N_ox, N_si: oxidant molecules needed per volume of oxide formed / silicon used,
D: diffusivity, k: interface reaction coefficient, h: gas transfer coefficient.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf


def advance(conc, old_faces, new_faces, rel_velocity, dt, D, h, k, gas,
            flux_form=True):
    """One implicit step; rel_velocity = face velocity minus oxide velocity.
    Returns concentrations, gas inflow rate and interface concentration."""
    old_vol, new_vol = np.diff(old_faces), np.diff(new_faces)
    centres = 0.5 * (new_faces[1:] + new_faces[:-1])
    gap = np.diff(centres)
    left_weight = (centres[1:] - new_faces[1:-1]) / gap
    u = rel_velocity[1:-1]
    from_left = D / gap - u * left_weight
    from_right = -D / gap - u * (1 - left_weight)
    band = np.zeros((3, len(conc)))
    band[1] = new_vol
    band[1, :-1] += dt * from_left
    band[1, 1:] -= dt * from_right
    band[0, 1:] = dt * from_right
    band[2, :-1] = -dt * from_left
    gas_cond = 0.0 if h == 0 else 1 / (1 / h + new_vol[0] / (2 * D))
    half_cond = 2 * D / new_vol[-1]
    ratio = half_cond / (half_cond + k + rel_velocity[-1])
    band[1, 0] += dt * gas_cond
    band[1, -1] += dt * k * ratio
    if not flux_form:
        band[1] -= new_vol - old_vol - dt * np.diff(rel_velocity)
    rhs = old_vol * conc
    rhs[0] += dt * gas_cond * gas
    new = solve_banded((1, 1), band, rhs)
    return new, gas_cond * (gas - new[0]), ratio * new[-1]


def grow(X0, conc, t0, t1, steps, D, h, k_of_t, gas, N_ox, N_si,
         mesh=1.0, oxide=1.0, flux_form=True):
    """Grow oxide; mesh=0 or oxide=0 drops that velocity from the transport."""
    xi = np.linspace(0, 1, len(conc) + 1)
    dt = (t1 - t0) / steps
    s, X, inflow, reacted = 0.0, X0, 0.0, 0.0
    faces = s - X + xi * X
    start = np.sum(np.diff(faces) * conc)
    for step in range(steps):
        k = k_of_t(t0 + (step + 1) * dt)
        for _ in range(200):
            s_new, X_new = s + reacted / N_si, X + reacted / N_ox
            new_faces = s_new - X_new + xi * X_new
            w = (new_faces - faces) / dt
            u = mesh * w - oxide * w[0]
            trial, rate_in, c_s = advance(conc, faces, new_faces, u, dt, D, h,
                                          k, gas, flux_form)
            change = dt * k * c_s - reacted
            reacted += change
            if abs(change) < 1e-11 * abs(reacted):
                break
        else:
            raise RuntimeError("growth iteration did not converge")
        s, X = s + reacted / N_si, X + reacted / N_ox
        faces = s - X + xi * X
        conc = trial
        inflow += dt * rate_in
    dissolved = np.sum(np.diff(faces) * conc) - start
    defect = dissolved + N_ox * (X - X0) - inflow
    return dict(X=X, s=s, rise=X - X0 - s, inflow=inflow,
                dissolved=dissolved, defect=defect)


# --- Closed slab with a sloshing mesh: uniformity and mass are separate ---
def slosh(steps, swept, flux_form, uniform):
    D, t_end, amp = 0.05, 0.75, 0.1
    xi = np.linspace(0, 1, 41)
    shape = np.sin(np.pi * xi)
    shape[0] = shape[-1] = 0.0
    dt = t_end / steps
    faces = xi.copy()
    centres = 0.5 * (faces[1:] + faces[:-1])
    wave = 0.0 if uniform else 0.5
    conc = 1 + wave * np.cos(np.pi * centres)
    start = np.sum(np.diff(faces) * conc)
    for n in range(steps):
        new_faces = xi + amp * np.sin(2 * np.pi * (n + 1) * dt) * shape
        sampled = amp * 2 * np.pi * np.cos(2 * np.pi * n * dt) * shape
        w = (new_faces - faces) / dt if swept else sampled
        conc, _, _ = advance(conc, faces, new_faces, w, dt, D, 0, 0, 0,
                             flux_form)
        faces = new_faces
    centres = 0.5 * (faces[1:] + faces[:-1])
    exact = 1 + wave * np.cos(np.pi * centres) * np.exp(-np.pi**2 * D * t_end)
    mass_error = np.sum(np.diff(faces) * conc) - start
    return np.max(np.abs(conc - exact)), abs(mass_error)


print("SLOSHING MESH, closed slab, 100 steps (dimensionless)")
slosh_result = {}
for swept in (True, False):
    for flux_form in (True, False):
        uni = slosh(100, swept, flux_form, True)[0]
        mass = slosh(100, swept, flux_form, False)[1]
        slosh_result[swept, flux_form] = (uni, mass)
        name = ("swept" if swept else "sampled") + " velocity, " + \
               ("flux form" if flux_form else "node form")
        print(f"{name}: uniform-state error {uni:.1e}, mass error {mass:.1e}")
for flux_form in (True, False):
    assert max(slosh_result[True, flux_form]) < 1e-11
assert slosh_result[False, True][0] > 1e-3
assert slosh_result[False, True][1] < 1e-11
assert slosh_result[False, False][0] < 1e-11
assert slosh_result[False, False][1] > 3e-4
mode_100 = slosh(100, True, True, False)[0]
mode_200 = slosh(200, True, True, False)[0]
assert mode_200 < 1e-2 and 1.6 < mode_100 / mode_200 < 2.4
print(f"error against exact diffusion mode, 100 / 200 steps: "
      f"{mode_100:.2e} / {mode_200:.2e}")

# --- Similarity solution with a large dissolved fraction, D = N_ox = 1 ---
lam, c_int, alpha_test = 0.5, 0.1, 0.44
c_gas = c_int + np.sqrt(np.pi) * lam * np.exp(lam**2) * erf(lam) * (1 + c_int)


def similarity_conc(y, t):
    return c_gas + (c_int - c_gas) * erf(y / (2 * np.sqrt(t))) / erf(lam)


def similarity_inflow(t):
    step = 1e-5
    slope = (similarity_conc(step, t) - similarity_conc(-step, t)) / (2 * step)
    return -slope


X_exact = 2 * lam * np.sqrt(4.0)
stored = [quad(similarity_conc, 0, 2 * lam * np.sqrt(t), args=(t,))[0]
          + 2 * lam * np.sqrt(t) for t in (1.0, 4.0)]
received = quad(similarity_inflow, 1, 4)[0]
# The limit allows for the finite-difference slope at the surface.
assert abs(stored[1] - stored[0] - received) < 1e-7
print("SIMILARITY BENCHMARK (D = N_ox = 1, t from 1 to 4)")
print(f"lambda {lam}, C_s {c_int}, C* {c_gas:.4f}, alpha {alpha_test}")
print(f"exact final thickness {X_exact:.4f}; oxidant stored "
      f"{stored[1] - stored[0]:.6f}, received {received:.6f}")


def benchmark(cells, steps, **options):
    y = (np.arange(cells) + 0.5) / cells * 2 * lam
    return grow(2 * lam, similarity_conc(y, 1.0), 1.0, 4.0, steps, 1.0, np.inf,
                lambda t: lam / c_int / np.sqrt(t), c_gas, 1.0,
                1 / alpha_test, **options)


errors = []
for cells, steps in ((15, 100), (30, 400), (60, 1600)):
    run = benchmark(cells, steps)
    errors.append(run["X"] / X_exact - 1)
    assert abs(run["defect"] / run["inflow"]) < 1e-9
    print(f"complete solver, {cells} cells, {steps} steps: thickness error "
          f"{100 * errors[-1]:.4f} %")
assert abs(errors[2]) < 1e-3 and 3 < errors[1] / errors[2] < 5
variants = {
    "mesh transport dropped, flux form": dict(mesh=0, oxide=0),
    "mesh transport dropped, node form": dict(mesh=0, oxide=0,
                                              flux_form=False),
    "oxide velocity dropped, flux form": dict(oxide=0)}
for name, options in variants.items():
    coarse, fine = benchmark(15, 100, **options), benchmark(30, 400, **options)
    err_c, err_f = coarse["X"] / X_exact - 1, fine["X"] / X_exact - 1
    ledger = fine["defect"] / fine["inflow"]
    print(f"{name}: thickness error {100 * err_c:.2f} % (15 cells), "
          f"{100 * err_f:.2f} % (30 cells); ledger error {100 * ledger:.2g} %")
    if options.get("flux_form", True):
        assert abs(ledger) < 1e-9
    else:
        assert abs(ledger) > 0.01
    if name != "mesh transport dropped, flux form":
        assert abs(err_f) > 0.01 and abs(err_f) > 0.8 * abs(err_c)

# --- Silicon in oxygen: lengths in um, times in h, amounts in molecules ---
M_si, M_o, rho_ox = 28.085, 15.999, 2.20          # g/mol, g/mol, g/cm^3
M_ox = M_si + 2 * M_o
lattice = constants.physical_constants["lattice parameter of silicon"][0]
molar_si = constants.physical_constants["molar volume of silicon"][0] * 1e6
N_si = 8 / (lattice * 1e6)**3
N_ox = rho_ox / M_ox * constants.N_A * 1e-12
rho_si = M_si / molar_si
alpha = molar_si / (M_ox / rho_ox)
D, k, h, gas, X0, hours = 2000.0, 2.0e4, 1.0e6, 5.0e4, 0.02, 10.0
A, B = 2 * D * (1 / k + 1 / h), 2 * D * gas / N_ox


def parabolic(B_value):
    total = X0**2 + A * X0 + B_value * hours
    return -A / 2 + np.sqrt(A**2 / 4 + total)


def silicon_run(steps, oxide_capacity=N_ox, **options):
    cells = 20
    flux = gas / (1 / h + 1 / k + X0 / D)
    y = (np.arange(cells) + 0.5) / cells * X0
    return grow(X0, gas - flux / h - flux * y / D, 0.0, hours, steps, D, h,
                lambda t: k, gas, oxide_capacity, N_si, **options)


coarse, fine = silicon_run(200), silicon_run(400)
X_law = parabolic(B)
X_limit = 2 * fine["X"] - coarse["X"]
assert abs(X_limit / X_law - 1) < 1e-4
assert 1.8 < (coarse["X"] - X_law) / (fine["X"] - X_law) < 2.2
fraction = fine["s"] / (fine["X"] - X0)
assert abs(fraction / alpha - 1) < 1e-6
assert abs(fine["defect"] / fine["dissolved"]) < 1e-5
to_ug = 1e8 * 2 * M_o / constants.N_A * 1e6       # molecules/um^2 to ug/cm^2


def weight_change(run):
    return (100 * (rho_ox * (run["X"] - X0) - rho_si * run["s"])
            + to_ug * run["dissolved"])


oxygen = to_ug * fine["inflow"]
assert abs(weight_change(fine) / oxygen - 1) < 1e-6
print("SILICON EXAMPLE")
print(f"D {D:.0f} um^2/h, k {k:.1e} um/h, h {h:.1e} um/h, C* {gas:.1e} um^-3")
print(f"initial oxide {X0} um, duration {hours} h, oxide density "
      f"{rho_ox:.2f} g/cm^3, silicon density {rho_si:.4f} g/cm^3")
print(f"N_si {N_si:.4e} um^-3, N_ox {N_ox:.4e} um^-3, C*/N_ox {gas/N_ox:.3e}")
print(f"A {A:.4f} um, B {B:.6f} um^2/h")
print(f"thickness, 200 / 400 steps: {coarse['X']:.6f} / {fine['X']:.6f} um")
print(f"thickness, extrapolated / linear-parabolic law: {X_limit:.6f} / "
      f"{X_law:.6f} um")
print(f"400 steps: oxide grown {fine['X'] - X0:.6f} um, silicon consumed "
      f"{fine['s']:.6f} um, surface rise {fine['rise']:.6f} um")
print(f"silicon fraction {fraction:.5f}, molar-volume ratio {alpha:.5f}, "
      f"expansion factor {1 / alpha:.4f}")
print(f"oxidant received {fine['inflow']:.5e} um^-2, dissolved gain "
      f"{fine['dissolved']:.4e} um^-2")
print(f"ledger error / dissolved gain {fine['defect']/fine['dissolved']:.1e}")
print(f"weight gain {weight_change(fine):.4f} ug/cm^2, oxygen received "
      f"{oxygen:.4f} ug/cm^2")

# Without expansion the oxide fills only the space left by the silicon.
flat = silicon_run(400, oxide_capacity=N_si)
# The limit allows for the first-order time error of the 400-step run.
assert abs(flat["X"] / parabolic(alpha * B) - 1) < 5e-3
assert flat["s"] > fine["s"] and weight_change(flat) < 0
held = N_ox * (flat["X"] - X0) / (N_si * flat["s"])
print(f"no expansion: oxide grown {flat['X'] - X0:.6f} um, silicon consumed "
      f"{flat['s']:.6f} um ({100 * (flat['s'] / fine['s'] - 1):.1f} % more)")
print(f"no expansion: reacted oxygen held by real-density oxide "
      f"{100 * held:.2f} %")
print(f"no expansion: weight change {weight_change(flat):.4f} ug/cm^2, oxygen "
      f"received {to_ug * flat['inflow']:.4f} ug/cm^2")

naive = silicon_run(400, mesh=0, oxide=0, flux_form=False)
shift = naive["X"] / fine["X"] - 1
naive_ledger = naive["defect"] / naive["dissolved"]
assert abs(shift) < 1e-4 and abs(naive_ledger) > 0.1
print(f"mesh transport dropped, node form: relative thickness change "
      f"{shift:.1e}, ledger error / dissolved gain {naive_ledger:.3f}")
print("checks complete")
```

Printed output:

```
SLOSHING MESH, closed slab, 100 steps (dimensionless)
swept velocity, flux form: uniform-state error 1.1e-15, mass error 1.1e-16
swept velocity, node form: uniform-state error 1.1e-15, mass error 1.1e-16
sampled velocity, flux form: uniform-state error 7.2e-03, mass error 4.4e-16
sampled velocity, node form: uniform-state error 1.0e-15, mass error 1.9e-03
error against exact diffusion mode, 100 / 200 steps: 1.31e-03 / 7.21e-04
SIMILARITY BENCHMARK (D = N_ox = 1, t from 1 to 4)
lambda 0.5, C_s 0.1, C* 0.7515, alpha 0.44
exact final thickness 2.0000; oxidant stored 1.412428, received 1.412428
complete solver, 15 cells, 100 steps: thickness error -0.1307 %
complete solver, 30 cells, 400 steps: thickness error -0.0328 %
complete solver, 60 cells, 1600 steps: thickness error -0.0082 %
mesh transport dropped, flux form: thickness error 4.12 % (15 cells), 4.24 % (30 cells); ledger error 4.5e-11 %
mesh transport dropped, node form: thickness error 9.08 % (15 cells), 9.21 % (30 cells); ledger error 43 %
oxide velocity dropped, flux form: thickness error 5.72 % (15 cells), 6.04 % (30 cells); ledger error 5.9e-11 %
SILICON EXAMPLE
D 2000 um^2/h, k 2.0e+04 um/h, h 1.0e+06 um/h, C* 5.0e+04 um^-3
initial oxide 0.02 um, duration 10.0 h, oxide density 2.20 g/cm^3, silicon density 2.3290 g/cm^3
N_si 4.9940e+10 um^-3, N_ox 2.2051e+10 um^-3, C*/N_ox 2.268e-06
A 0.2040 um, B 0.009070 um^2/h
thickness, 200 / 400 steps: 0.222597 / 0.222766 um
thickness, extrapolated / linear-parabolic law: 0.222936 / 0.222937 um
400 steps: oxide grown 0.202766 um, silicon consumed 0.089531 um, surface rise 0.113236 um
silicon fraction 0.44155, molar-volume ratio 0.44155, expansion factor 2.2648
oxidant received 4.47115e+09 um^-2, dissolved gain 6.3480e+03 um^-2
ledger error / dissolved gain 3.5e-09
weight gain 23.7570 ug/cm^2, oxygen received 23.7570 ug/cm^2
no expansion: oxide grown 0.112307 um, silicon consumed 0.112307 um (25.4 % more)
no expansion: reacted oxygen held by real-density oxide 44.15 %
no expansion: weight change -1.4487 ug/cm^2, oxygen received 29.8005 ug/cm^2
mesh transport dropped, node form: relative thickness change 4.8e-07, ledger error / dissolved gain 1.176
checks complete
```
